# Equilibrium critical thickness of a coherent SiGe/Si superlattice

## Problem

A superlattice is grown coherently on a thick Si(001) substrate. Each period consists of 5 nm of Si$_{0.8}$Ge$_{0.2}$ followed by 15 nm of Si. Use these rough values for the real materials:

- lattice parameters $a_{\rm Si}=0.5431$ nm and $a_{\rm Ge}=0.5658$ nm, with linear interpolation for the alloy;
- elastic constants $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa, the same in both materials.

A threading dislocation crosses the film. When it glides sideways, it leaves a misfit dislocation of 60° type in an interface. The film is called stable if lengthening this misfit line costs energy, and unstable if it releases energy.

1. Find the critical thickness of one alloy layer. Is a 5 nm layer stable?
2. Replace the stack by a uniform film with the same average misfit. At what total thickness does it become unstable?
3. Count the layers one by one. Where does instability really begin in this model?
4. How far can the answer be trusted for a real film?

## Hints

**Hint 1.** A misfit line releases strain energy in proportion to the film thickness above it. Its own energy grows only logarithmically with that thickness.

**Hint 2.** The logarithm follows from scaling. The stress of a dislocation at depth $h$ has no length scale other than $h$, and close to the line it is the stress in an infinite body.

**Hint 3.** A line at the base of the stack changes the strain of all layers above it by the same amount. Ask which part of the misfit a uniform strain can remove.

**Hint 4.** The average-misfit film ignores where the surface lies within a period. Compare the alloy thickness present with the alloy thickness needed.

## Solution

### Geometry and film stress

Let $x$ lie in the interface normal to the misfit line, $y$ point out of the film, and $z$ run along the line, which is a $\langle110\rangle$ direction. For the Burgers vector $\mathbf b=(a/2)[101]$ and $x$ along $[1\bar10]$,

$$b=\frac{a}{\sqrt2},\qquad b_x=\frac{a}{2\sqrt2}=\frac b2,\qquad b_y=\frac a2,\qquad |b_z|=\frac b2 .$$

With $a=a_{\rm Si}$ this gives $b=0.384$ nm and $b_x=0.192$ nm. Write $b_x=b\cos\lambda$ and $|b_z|=b\cos\beta$; both cosines equal 1/2.

The alloy misfit is

$$f=\frac{a_{\rm alloy}-a_{\rm Si}}{a_{\rm Si}}=\frac{0.2\,(0.5658-0.5431)}{0.5431}=0.836\,\% .$$

Coherence imposes the in-plane strain $\varepsilon=-f$, to first order in $f$. The free surface requires $\sigma_{yy}=0$, so $C_{11}\varepsilon_{yy}+2C_{12}\varepsilon=0$. Hence

$$\sigma_{xx}=(C_{11}+C_{12})\varepsilon+C_{12}\varepsilon_{yy}
=\Big(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\Big)\varepsilon\equiv M\varepsilon .$$

The bracket factorizes as $M=(C_{11}-C_{12})(C_{11}+2C_{12})/C_{11}$. Now define

$$\mu=\frac{C_{11}-C_{12}}2=51\ \text{GPa},\qquad \nu=\frac{C_{12}}{C_{11}+C_{12}}=0.278 .$$

Then $1+\nu=(C_{11}+2C_{12})/(C_{11}+C_{12})$ and $1-\nu=C_{11}/(C_{11}+C_{12})$, so that

$$M=2\mu\,\frac{1+\nu}{1-\nu}=180.7\ \text{GPa}.$$

An isotropic medium with these $\mu$ and $\nu$ has the film stress of the cubic crystal. Its line energy is still an approximation, which is examined in part 4. The alloy is under a compressive stress of magnitude $Mf\approx1510$ MPa.

### Energy released by a misfit line

Place parallel misfit lines at the base of a layer, $n$ of them per unit length along $x$. With the sign of $\mathbf b$ that relieves compression, they change the mean in-plane strain by $\delta\varepsilon_{xx}=+b_xn$. The energy density changes by $\sigma_{ij}\,\delta\varepsilon_{ij}$ to first order in $n$. The component $b_z$ adds a shear $\varepsilon_{xz}$, but $\sigma_{xz}=0$. Out-of-plane strains do no work either, because $\sigma_{iy}=0$. What remains is $-Mf\,b_xn$ per volume. Multiplying by the thickness $h$ and dividing by $n$ gives the energy released per length of line:

$$G=Mf\,b_x\,h .$$

For several layers above the line, the contributions add: $G=Mb_x\sum_i f_ih_i$.

### Energy of the misfit line

Start with an edge dislocation in an infinite body, with Burgers vector along $x$. The stress function $\chi=-D\,y\ln r$ is biharmonic, since $\ln r$ is harmonic. It gives

$$\sigma_{xx}=\partial_y^2\chi=-D\frac{y(3x^2+y^2)}{r^4},\qquad
\sigma_{yy}=\partial_x^2\chi=D\frac{y(x^2-y^2)}{r^4},$$
$$\sigma_{xy}=-\partial_x\partial_y\chi=D\frac{x(x^2-y^2)}{r^4}.$$

The constant $D$ follows from the displacement jump. In plane strain $2\mu\,\varepsilon_{xx}=\sigma_{xx}-\nu(\sigma_{xx}+\sigma_{yy})$. Along a line of constant $y>0$, both $\int\sigma_{xx}dx$ and $\int(\sigma_{xx}+\sigma_{yy})dx$ equal $-2\pi D$, so the ends of the line approach each other by $\pi D(1-\nu)/\mu$. For $y<0$ they separate by the same amount. The difference is the Burgers vector component:

$$b_x=\frac{2\pi D(1-\nu)}{\mu}\quad\Rightarrow\quad D=\frac{\mu b_x}{2\pi(1-\nu)} .$$

On the half-plane $y=0$, $x>0$, the traction is therefore $\sigma_{xy}=\mu b_x/[2\pi(1-\nu)x]$. Rotating the solution by 90° gives $\sigma_{yy}=\mu b_y/[2\pi(1-\nu)x]$ for the component $b_y$. A screw component has shear strain $b_z/(2\pi r)$, hence $\sigma_{yz}=\mu b_z/(2\pi x)$.

The strain energy in a ring between $r$ and $r+dr$ is half the work of the tractions on its boundary, including a cut along $y=0$. On the two circles the traction falls as $1/r$ while the circumference grows as $r$, so their contributions cancel. A uniform shift of one circle relative to the other does no work, because the net force on each circle is zero. Only the cut, with its displacement jump $\mathbf b$, remains:

$$dW=\tfrac12\left(b_x\sigma_{xy}+b_y\sigma_{yy}+b_z\sigma_{yz}\right)dr=E_0\frac{dr}{r},$$
$$E_0=\frac{\mu}{4\pi(1-\nu)}\left[b_x^2+b_y^2+(1-\nu)b_z^2\right].$$

Inserting $b_x^2+b_y^2=b^2(1-\cos^2\beta)$ and $b_z^2=b^2\cos^2\beta$ gives

$$E_0=\frac{Kb^2}{4\pi},\qquad K=\frac{\mu(1-\nu\cos^2\beta)}{1-\nu}=65.75\ \text{GPa}.$$

Now put the dislocation at depth $h$ below a free surface and exclude a core of radius $r_0\ll h$. The stress has the form $h^{-1}$ times a function of position divided by $h$, so the energy per length depends on $h/r_0$ alone. Reducing $r_0$ adds a thin ring in which the infinite-body field dominates, so $r_0\,\partial W/\partial r_0=-E_0$. Because only the ratio enters, $h\,\partial W/\partial h=+E_0$, and

$$W(h)=E_0\ln\frac{\alpha h}{b}.$$

The core energy and all constants of order one are collected in $\alpha$. Elasticity does not fix this number; the convention here is $\alpha=e$, so the logarithm equals $\ln(h/b)+1$.

### Part 1: a single alloy layer

The layer is unstable when $G>W$. Equality gives

$$h=A\ln\frac{\alpha h}{b},\qquad
A=\frac{Kb}{4\pi Mf\cos\lambda}=\frac{b(1-\nu\cos^2\beta)}{8\pi(1+\nu)f\cos\lambda}.$$

The shear modulus cancels. For the alloy, $A=2.66$ nm.

The function $h-A\ln(\alpha h/b)$ has its minimum at $h=A$ and therefore two zeros here. With $\alpha=e$ it is positive at $h=b/e$ and equals $b-A<0$ at $h=b$. The inner zero thus lies below one Burgers length, where continuum theory has no meaning. The outer zero is the critical thickness. Repeated insertion converges to it, because the slope $A/h$ of the right side is below one there:

$$h_c=2.661\left[\ln\frac{11.77}{0.384}+1\right]\approx11.8\ \text{nm}.$$

A 5 nm layer is well below this. At a depth of 5 nm a line needs 9.5 nm of alloy to pay for itself. Each alloy layer is therefore stable on its own at the surface.

Once buried, a layer can relax alone only by a pair of opposite lines, one at each interface. Their far fields cancel, and the scaling argument now has two cores, so the logarithm has the coefficient $2E_0$. If $\alpha=e$ is kept, $A$ is doubled and the critical thickness rises to about 28 nm. This is an estimate: the constant for a pair far from the surface differs from that for a single line below it, and using the same core in both cases lowers the value by about 2 to 3 nm when the two lines share a glide plane, lie one above the other, or sit at their offset of lowest energy. Less favourable offsets can raise it instead. The Si layers match the substrate and carry no misfit stress.

### Part 2: the average-misfit film

Let a stack of whole periods have total thickness $H$ and define $\bar f=\sum_if_ih_i/H$. Suppose that lines at the base relieve the same strain $s$ in every layer, in both in-plane directions. The energy per area is then $M\sum_ih_i(f_i-s)^2$. Writing $f_i-s=(f_i-\bar f)+(\bar f-s)$ and squaring gives a cross term proportional to $\sum_ih_i(f_i-\bar f)=0$, so

$$M\sum_ih_i(f_i-s)^2=MH(\bar f-s)^2+M\sum_ih_i(f_i-\bar f)^2 .$$

The second term does not contain $s$. Lines at the base can remove the average misfit but not the alternation between layers. Here

$$\bar f=\frac{5}{20}f=0.209\,\% .$$

The removable part is $H\bar f^2$ out of $\tfrac14Hf^2$, which is one quarter of the stored energy. The other three quarters remain even in a stack fully relaxed from its base.

The released energy per length of line is $Mb_x\bar fH$, so the balance of part 1 holds with $f\to\bar f$. The length $A$ becomes four times larger, 10.64 nm, and

$$H_c=10.64\left[\ln\frac{65.3}{0.384}+1\right]\approx65\ \text{nm}.$$

At this thickness the line energy and the released energy are both about 30 eV/nm. The threshold is 5.6 times that of a single alloy layer, more than the factor four in misfit, because the logarithm has also grown.

The stability of each layer therefore does not protect the stack. A line at the base collects the work of all alloy layers above it, while its energy rises only logarithmically. For any positive average misfit this model gives a finite threshold.

### Part 3: counting the layers

Dividing the balance by $Mfb_x$ turns it into a comparison of thicknesses. The base line is favoured when the alloy thickness present exceeds

$$N(H)=A\ln\frac{\alpha H}{b},\qquad A=2.661\ \text{nm}.$$

| Surface position | $H$ (nm) | Present (nm) | Needed (nm) |
|---|---|---|---|
| after alloy layer 2 | 25 | 10 | 13.8 |
| after alloy layer 3 | 45 | 15 | 15.3 |
| after 3 periods | 60 | 15 | 16.1 |
| after alloy layer 4 | 65 | 20 | 16.3 |
| after 4 periods | 80 | 20 | 16.9 |

Three full periods are stable and four are not. Within the fourth alloy layer, onset follows from

$$15\ \text{nm}+(H-60\ \text{nm})=N(H)\quad\Rightarrow\quad H\approx61\ \text{nm}.$$

Could a line higher in the stack become favourable earlier? Let it lie at depth $z\geq b$. Within a Si layer, moving it upward leaves the alloy above it unchanged and lowers its energy, so the top of the Si is the best place. In a Si layer at the surface no alloy lies above the line, and the balance is negative at every $z\ge b$. Within an alloy layer, the thickness above minus $A\ln(\alpha z/b)$ is a convex function of $z$, so its maximum lies at an end of the interval. The upper end is either the bottom of a Si layer, already shown to be worse than the top of that Si, or the near-surface limit $z=b$, where the balance is at most $b-A<0$. Only the bottoms of alloy layers are left. A line at the bottom of a later alloy layer has above it the same sequence as a stack shorter by whole periods, which was still stable. The base therefore fails first.

The third alloy layer passes by only 0.3 nm of alloy, about 2 % of the amount needed. The model constants are not known that well, so the layer at which onset occurs is less certain than the average-film result suggests.

### Part 4: the result beside a real film

The following estimates change one input at a time and quote the average-film threshold, 65 nm in the base model.

- **Core constant.** Values of $\alpha$ from 2 to 4 give 61 to 70 nm.
- **Alloy stiffness.** Germanium is softer than silicon. Linear interpolation with rough Ge values $C_{11}=129$ and $C_{12}=48$ GPa lowers $M$ in the alloy by about 4 %. With the line energy unchanged, this gives 69 nm.
- **Lattice parameter.** The alloy lies slightly below the linear rule. A rough bowing coefficient of 0.0027 nm lowers $f$ to 0.756 % and gives 74 nm.
- **Growth temperature.** Germanium expands more than silicon. With a rough gap of $3.3\times10^{-6}$ K$^{-1}$ between Ge and Si, heating from 300 K to 823 K adds about 0.035 % to the alloy misfit and gives 62 nm. This small change alone moves the layer-by-layer onset from 61 nm to about 45 nm, into the third alloy layer.
- **Elastic anisotropy.** The line energy of the cubic crystal corresponds to $K=80.5$ GPa instead of 65.75 GPa and gives 83 nm. This is the largest single correction.

The last three together give 89 nm, with layer-by-layer onset at 82 nm. A surface step of height $b_y$, if the slip creates one, costs about 2.4 eV/nm, or 8 % of the line energy, when estimated as a rough surface energy of 1.4 J/m$^2$ times the step height. This is best read as an upper estimate, since reconstructed steps on Si(001) can cost considerably less. It is not included in these thresholds. In every listed case a single 5 nm layer remains stable. The conclusion about the stack is thus sturdier than the figure of 65 nm, which belongs to the isotropic model with $\alpha=e$.

The model also assumes equilibrium, which a real film need not reach. Crossing the threshold makes relaxation favourable, not fast, and SiGe films can be grown metastably beyond it. Ten periods, 200 nm in all, have an average stress of 378 MPa, of which 232 MPa exceeds what is needed to balance the line energy. Dislocations must nevertheless glide. With a rough barrier of 2.2 eV, an Arrhenius factor makes glide about $10^{14}$ times slower at 400 K than at 823 K, for equal stress and prefactor. A stack that survives growth and processing may therefore persist in use, although it is not in equilibrium. These estimates hold for a flat, unpatterned film whose only stress is the misfit; pattern edges and process stresses need a separate calculation. Within that limit, where long or hot anneals are planned, a cautious design stays below the lowest layer-by-layer onset found within the uncertainty of the constants, not merely below the average-film threshold.

## Variation 1: a smaller core constant

**Question.** Repeat the layer count with $\alpha=2$.

**Solution.** Changing $\alpha$ from $e$ to 2 lowers the needed alloy thickness at every $H$ by

$$A(1-\ln2)=2.661\times0.307\approx0.82\ \text{nm}.$$

After the third alloy layer the need is $15.34-0.82=14.52$ nm, and 15 nm are present. The stack is now unstable there, and onset moves from 61 nm down to 44.5 nm. The average-film threshold moves only to 61 nm.

Adding silicon then raises the line energy without adding driving force. Stability returns when $15\ \text{nm}=A\ln(2H/b)$, that is, at

$$H=\frac b2\,e^{15/2.661}\approx54\ \text{nm}.$$

Three complete periods are stable again, since the need at 60 nm is $16.10-0.82=15.28$ nm. The stack finally becomes unstable just after the fourth alloy layer begins. With this $\alpha$, a growth interruption between 44.5 and 54 nm would leave an unstable film, while the finished third period would be stable.

## Variation 2: the same average, finely divided

**Question.** Keep the ratio of alloy to Si but reduce the period to 1 nm. Where is the onset, treating the layers as a continuum?

**Solution.** Write the alloy thickness present as $H/4+\delta$. Because each period starts with alloy, $\delta$ rises from zero to a maximum at the end of the alloy layer and returns to zero at the end of the Si. For period $P$,

$$0\le\delta\le\frac P4\left(1-\frac14\right)=\frac{3P}{16}.$$

Since $\delta\ge0$, layering can only advance the first onset relative to the average film. Near the average threshold, $H/4-N(H)$ has slope $1/4-A/H_c\approx0.21$, so to first order the advance is at most

$$\frac{3P/16}{0.21}\approx0.9P .$$

For $P=1$ nm this is about 0.9 nm. The layer count gives onset at 65.1 nm, against 65.3 nm for the average film. For $P=20$ nm the same estimate allows an advance of about 18 nm; solving $H/4+3P/16=N(H)$ without linearizing gives 18.6 nm. This is why modest changes of the constants can shift the onset by a whole alloy layer while the average-film threshold moves by a few nanometres. The average-misfit rule is accurate when the period is small compared with the critical thickness. For the present stack it gives the scale, and the layer count gives the place.

## Table of computed values

```
Si lattice parameter: 0.5431 nm
Ge lattice parameter: 0.5658 nm
C11, C12, C44: 166, 64, 80 GPa
shear modulus mu: 51 GPa
Poisson ratio nu: 0.2783
biaxial modulus M: 180.7 GPa
Burgers length b: 0.384 nm
in-plane edge part of b: 0.192 nm
line modulus K, isotropic: 65.75 GPa
alloy misfit: 0.8359 %
average misfit: 0.209 %
alloy layer stress magnitude: 1510 MPa
average stress magnitude: 377.5 MPa
length A, alloy: 2.661 nm
length A, average film: 10.64 nm
critical thickness, single alloy layer: 11.77 nm
critical thickness, buried layer alone: 28.18 nm
critical thickness, average-misfit stack: 65.31 nm
stack threshold / single-layer threshold: 5.55
line energy = released energy at threshold: 29.55 eV/nm
share of strain energy in mean misfit: 25 %
alloy layer | total nm | alloy present nm | alloy needed nm
1 | 5 | 5 | 9.49
2 | 25 | 10 | 13.77
3 | 45 | 15 | 15.34
4 | 65 | 20 | 16.32
3 full periods: 60 nm, alloy 15 nm, needed 16.10 nm
4 full periods: 80 nm, alloy 20 nm, needed 16.87 nm
layer-by-layer onset: 61.15 nm
onset with 1 nm period: 65.07 nm
bowing coefficient (rough): 0.0027 nm
alloy misfit with bowing: 0.7564 %
thermal expansion gap Ge-Si (rough): 3.3e-06 1/K
room, growth, use temperature: 300, 823, 400 K
added misfit at growth temperature: 0.03452 %
line modulus K, cubic: 80.49 GPa
case | single nm | average stack nm | layered onset nm
base model | 11.8 | 65.3 | 61.2
core alpha=2 | 10.7 | 61.4 | 44.5
core alpha=4 | 13.1 | 70.2 | 62.2
bowing | 13.4 | 73.6 | 62.9
growth temperature | 11.2 | 62.2 | 44.7
anisotropic line | 15.3 | 83.1 | 65.0
last three together | 16.4 | 88.7 | 81.9
surface energy (rough): 1.4 J/m^2
surface step energy, rough bound: 2.4 eV/nm
step / line energy: 8 %
mean excess stress, ten periods (200 nm): 232 MPa
glide barrier (rough): 2.2 eV
glide slowdown, growth to use temperature: 1.8e+14 times
```
